# Primary current distribution on a disk electrode in an insulating plane: a numerical check

```python
"""
Primary current distribution on a disk in an insulating plane.
Result under test: i(r) = i_avg / (2 sqrt(1 - r^2/a^2)), R = 1/(4 kappa a).
a: disk radius; r: distance from axis; kappa: solution conductivity;
i: normal current density; i_avg: its area average; R: resistance to infinity.
mu = sqrt(1 - r^2/a^2). Tests use a = kappa = 1 unless stated otherwise.
The example also sizes kinetics, diffusion, counterelectrode distance, heating
and metal drop.
"""
import numpy as np
import mpmath as mp
from scipy.special import ellipk, ellipe, eval_legendre, zeta
from scipy.constants import R as gas_constant, physical_constants

faraday = physical_constants["Faraday constant"][0]


# ---- Equipotential disk solved by rings of unknown density ----
def uniform_disk_potential(radius, rho):
    """Surface potential at rho of a disk with unit current density."""
    safe_radius = np.maximum(radius, 1e-30)
    m_inside = np.minimum(rho / safe_radius, 1.0) ** 2
    m_outside = np.minimum(radius / rho, 1 - 1e-12) ** 2
    inside = safe_radius * ellipe(m_inside)
    outside = rho * (ellipe(m_outside) - (1 - m_outside) * ellipk(m_outside))
    return 2 / np.pi * np.where(rho < radius, inside, outside)


ring_edges = np.sin(np.linspace(0, np.pi / 2, 401))
ring_mid = (ring_edges[1:] + ring_edges[:-1]) / 2
ring_area = np.pi * np.diff(ring_edges ** 2)
disk_values = uniform_disk_potential(ring_edges[None, :], ring_mid[:, None])
ring_density = np.linalg.solve(np.diff(disk_values, axis=1), np.ones(400))
ring_total = ring_density @ ring_area
ring_ratio = ring_density / (ring_total / np.pi)
central = ring_mid < 0.1
ring_centre = np.average(ring_ratio[central], weights=ring_area[central])
ring_resistance = 1 / ring_total
near_edge = (1 - ring_mid > 0.00125) & (1 - ring_mid < 0.02)
edge_exponent = np.polyfit(np.log(1 - ring_mid[near_edge]),
                           np.log(ring_ratio[near_edge]), 1)[0]
bulk = (ring_mid > 0.05) & (ring_mid < 0.99)
law = 1 / (2 * np.sqrt(1 - ring_mid ** 2))
profile_error = np.max(np.abs(ring_ratio[bulk] / law[bulk] - 1))
cumulative = np.r_[0, np.cumsum(ring_density * ring_area)] / ring_total
half_current = np.interp(np.sqrt(3) / 2, ring_edges, cumulative)
assert abs(ring_centre - 0.5) < 0.005
assert abs(ring_resistance - 0.25) < 0.00125
assert abs(edge_exponent + 0.5) < 0.02
assert profile_error < 0.02
for radius in (0.3, 0.6, np.sqrt(3) / 2, 0.95):
    inner_current = np.interp(radius, ring_edges, cumulative)
    assert abs(inner_current - (1 - np.sqrt(1 - radius ** 2))) < 0.005

# ---- Potential in the solution, checked by differentiation ----
mp.mp.dps = 40


def potential(r, z):
    q = r * r + z * z - 1
    xi = mp.sqrt((q + mp.sqrt(q * q + 4 * z * z)) / 2)
    return 2 / mp.pi * mp.atan2(1, xi)


def warming(r, z):
    """Steady stagnant Joule warming in units kappa*phi_s^2/k, adiabatic disk."""
    p = potential(r, z)
    return p - p * p / 2


def laplacian(f, r, z):
    return (mp.diff(f, (r, z), (2, 0)) + mp.diff(f, (r, z), (1, 0)) / r
            + mp.diff(f, (r, z), (0, 2)))


for r, z in ((0.4, 0.3), (1.2, 0.5), (0.8, 1.7)):
    r, z = mp.mpf(r), mp.mpf(z)
    field_squared = (mp.diff(potential, (r, z), (1, 0)) ** 2
                     + mp.diff(potential, (r, z), (0, 1)) ** 2)
    assert abs(laplacian(potential, r, z)) < 1e-10
    assert abs(laplacian(warming, r, z) + field_squared) < 1e-10
tiny = mp.mpf("1e-12")
for r in (mp.mpf("0.2"), mp.mpf("0.7"), mp.mpf("0.95")):
    flux = -(potential(r, tiny) - potential(r, 0)) / tiny
    assert abs(flux * mp.pi * mp.sqrt(1 - r * r) / 2 - 1) < 1e-8
    assert abs((warming(r, tiny) - warming(r, 0)) / tiny) < 1e-8
outside_r = mp.mpf("1.5")
assert abs((potential(outside_r, tiny) - potential(outside_r, 0)) / tiny) < 1e-8


# ---- Disk modes, checked by direct surface quadrature ----
def gauss_unit(count):
    x, w = np.polynomial.legendre.leggauss(count)
    return (x + 1) / 2, w / 2


def quadrature_potential(density, rho):
    """Integrate density(mu)/(2 pi distance) in polar form about rho."""
    t, w = gauss_unit(80)
    angle = (np.arange(240) + 0.5) * 2 * np.pi / 240
    root = np.sqrt(1 - (rho * np.sin(angle)) ** 2)
    far = (-rho * np.cos(angle) + root)[:, None]
    back = (-rho * np.cos(angle) - root)[:, None]
    s = far * (1 - t ** 2)
    mu = t * np.sqrt(far * (s - back))
    return np.mean((density(mu) * 2 * t * far) @ w)


def mode_strength(n):
    return np.pi / 2 * eval_legendre(2 * n, 0.0) ** 2


for n in range(4):
    for rho in (0.0, 0.5, 0.85):
        direct = quadrature_potential(
            lambda mu: eval_legendre(2 * n, mu) / mu, rho)
        modal = mode_strength(n) * eval_legendre(2 * n, np.sqrt(1 - rho ** 2))
        assert abs(direct - modal) < 1e-7


# ---- Distribution with Tafel kinetics (reverse reaction neglected) ----
def tafel_distribution(wagner, count=160):
    """Return mu nodes and i/i_avg; wagner = b*kappa/(a*i_avg)."""
    mu, w = gauss_unit(count)
    n = np.arange(count // 2)
    p = eval_legendre(2 * n[None, :], mu[:, None])
    kernel = (p * (mode_strength(n) * (4 * n + 1))) @ (p.T * (w * mu))
    exact_uniform = 2 / np.pi * ellipe(1 - mu ** 2)
    assert np.max(np.abs(kernel.sum(axis=1) - exact_uniform)) < 1e-3
    u, voltage = np.zeros(count), 0.8
    steps = max(2, int(np.ceil(np.log(2 / wagner) / 0.16)))
    for b in np.geomspace(2, wagner, steps):
        for _ in range(60):
            density = np.exp(u)
            residual = np.r_[kernel @ density + b * u - voltage,
                             2 * np.sum(w * mu * density) - 1]
            if np.max(np.abs(residual)) < 1e-11:
                break
            jacobian = np.zeros((count + 1, count + 1))
            jacobian[:-1, :-1] = kernel * density + b * np.eye(count)
            jacobian[:-1, -1] = -1
            jacobian[-1, :-1] = 2 * w * mu * density
            change = np.linalg.solve(jacobian, -residual)
            change *= min(1, 1 / np.max(np.abs(change)))
            u, voltage = u + change[:-1], voltage + change[-1]
        assert np.max(np.abs(residual)) < 1e-9
    return mu, np.exp(u)


# ---- Parallel counterelectrode as image currents, no side walls ----
def centre_shift_by_counterelectrode(a_over_h):
    mu, w = gauss_unit(24)
    r = np.sqrt(1 - mu ** 2)
    n = np.arange(6)
    p = eval_legendre(2 * n[None, :], mu[:, None])
    angle = (np.arange(24) + 0.5) * 2 * np.pi / 24
    lateral = (r[:, None, None] ** 2 + r[None, :, None] ** 2
               - 2 * r[:, None, None] * r[None, :, None] * np.cos(angle))
    image = np.zeros((24, 24))
    for m in range(1, 61):
        distance = np.sqrt(lateral + (2 * m / a_over_h) ** 2)
        image += 2 * (-1) ** m * np.mean(1 / distance, axis=2)
    response = p * mode_strength(n) + image @ (w[:, None] * p)
    system = np.column_stack((response[:, 1:], -np.ones(24)))
    solution = np.linalg.lstsq(system, -0.5 * response[:, 0], rcond=None)[0]
    return 2 * np.sum(solution[:-1])


# ---- Example: rough values for a low-acid metal plating bath ----
a = 0.050                 # m
kappa = 5.0               # S/m
i_avg = 100.0             # A/m^2
temperature = 298.15      # K
transfer_coefficient = 0.5
charge_number = 2
ion_concentration = 600.0 # mol/m^3
diffusivity = 5e-10       # m^2/s
film_thickness = 50e-6    # m
counter_distance = 0.200  # m
thermal_conductivity = 0.6 # W/(m K)
metal_conductivity = 1e7  # S/m
metal_thickness = 0.005   # m

current = np.pi * a ** 2 * i_avg
resistance = 1 / (4 * kappa * a)
ohmic_voltage = current * resistance
tafel_b = gas_constant * temperature / (transfer_coefficient * faraday)
wagner = tafel_b * kappa / (a * i_avg)
mu_nodes, kinetic = tafel_distribution(wagner)
kinetic_centre, kinetic_edge = kinetic[-1], kinetic[0]
coarse = tafel_distribution(wagner, 100)[1]
assert abs(coarse[0] / kinetic_edge - 1) < 0.02
assert abs(coarse[-1] / kinetic_centre - 1) < 0.01
nearly_primary = tafel_distribution(0.01)[1]
nearly_uniform = tafel_distribution(20.0)[1]
assert abs(nearly_primary[-1] - 0.5) < 0.04
assert nearly_primary[-1] < kinetic_centre < nearly_uniform[-1]
assert np.max(np.abs(nearly_uniform - 1)) < 0.05

limit = charge_number * faraday * diffusivity * ion_concentration / film_thickness
limit_ratio = limit / i_avg
over_limit_width = a * (1 - np.sqrt(1 - 1 / (4 * limit_ratio ** 2)))
counter_shift = centre_shift_by_counterelectrode(a / counter_distance)
counter_estimate = 2 * 0.75 * zeta(3) / (3 * np.pi) * (a / counter_distance) ** 3
assert abs(counter_shift / counter_estimate - 1) < 0.10
disk_warming = kappa * ohmic_voltage ** 2 / (2 * thermal_conductivity)
metal_drop = i_avg * metal_thickness / metal_conductivity

print("TESTS OF THE PRIMARY LAW (ring solution)")
print(f"centre density / average: {ring_centre:.4f} (dimensionless)")
print(f"resistance * kappa * a: {ring_resistance:.5f} (dimensionless)")
print(f"edge exponent: {edge_exponent:.4f} (dimensionless)")
print(f"largest profile error, 0.05<r/a<0.99: {100*profile_error:.3f} %")
print(f"current inside r/a=sqrt(3)/2: {100*half_current:.2f} %")
print("EXAMPLE INPUTS (rough chosen values)")
print(f"disk radius: {a*1e3:.1f} mm")
print(f"solution conductivity: {kappa:.2f} S/m")
print(f"average current density: {i_avg/10:.2f} mA/cm2")
print(f"temperature: {temperature:.2f} K")
print(f"transfer coefficient: {transfer_coefficient:.2f} (dimensionless)")
print(f"ion charge number: {charge_number:d} (dimensionless)")
print(f"ion concentration: {ion_concentration:.0f} mol/m3")
print(f"ion diffusivity: {diffusivity:.2e} m2/s")
print(f"diffusion film thickness: {film_thickness*1e6:.1f} um")
print(f"counterelectrode distance: {counter_distance*1e3:.1f} mm")
print(f"thermal conductivity: {thermal_conductivity:.2f} W/(m K)")
print(f"metal conductivity: {metal_conductivity:.2e} S/m")
print(f"metal thickness: {metal_thickness*1e3:.1f} mm")
print("PRIMARY RESULTS")
print(f"total current: {current:.4f} A")
print(f"solution resistance to infinity: {resistance:.4f} ohm")
print(f"ohmic voltage to infinity: {ohmic_voltage:.4f} V")
for fraction in (0.0, 0.5, np.sqrt(3) / 2, 0.99, 0.999):
    local = i_avg / (2 * np.sqrt(1 - fraction ** 2))
    print(f"density at r/a={fraction:.4f}: {local/10:.3f} mA/cm2")
edge_distance = 0.01 * a
edge_law = i_avg * np.sqrt(a / (8 * edge_distance))
print(f"edge law at {edge_distance*1e3:.2f} mm from rim: {edge_law/10:.3f} mA/cm2")
print("NEGLECTED EFFECTS")
print(f"Tafel parameter b: {tafel_b*1e3:.2f} mV")
print(f"Wagner ratio Wa: {wagner:.4f} (dimensionless)")
print(f"centre density with Tafel kinetics: {kinetic_centre*i_avg/10:.3f} mA/cm2")
print(f"edge density with Tafel kinetics: {kinetic_edge*i_avg/10:.2f} mA/cm2")
print(f"centre/average at Wa=0.01 (third decimal uncertain): {nearly_primary[-1]:.4f} (dimensionless)")
print(f"diffusion-limited density, migration neglected: {limit/10:.2f} mA/cm2")
print(f"primary law above diffusion-only limit within: {over_limit_width*1e3:.4f} mm of rim")
print(f"kinetic edge density / diffusion-only limit: {100*kinetic_edge/limit_ratio:.1f} %")
print(f"counterelectrode centre shift without side walls, solved: {100*counter_shift:.3f} %")
print(f"counterelectrode centre shift without side walls, estimate: {100*counter_estimate:.3f} %")
print(f"steady disk warming, stagnant unbounded solution: {disk_warming:.2f} K")
print(f"voltage through metal thickness: {metal_drop*1e9:.1f} nV")
print("no test failed")
```

Printed output:

```
TESTS OF THE PRIMARY LAW (ring solution)
centre density / average: 0.5013 (dimensionless)
resistance * kappa * a: 0.25000 (dimensionless)
edge exponent: -0.4985 (dimensionless)
largest profile error, 0.05<r/a<0.99: 0.011 %
current inside r/a=sqrt(3)/2: 50.00 %
EXAMPLE INPUTS (rough chosen values)
disk radius: 50.0 mm
solution conductivity: 5.00 S/m
average current density: 10.00 mA/cm2
temperature: 298.15 K
transfer coefficient: 0.50 (dimensionless)
ion charge number: 2 (dimensionless)
ion concentration: 600 mol/m3
ion diffusivity: 5.00e-10 m2/s
diffusion film thickness: 50.0 um
counterelectrode distance: 200.0 mm
thermal conductivity: 0.60 W/(m K)
metal conductivity: 1.00e+07 S/m
metal thickness: 5.0 mm
PRIMARY RESULTS
total current: 0.7854 A
solution resistance to infinity: 1.0000 ohm
ohmic voltage to infinity: 0.7854 V
density at r/a=0.0000: 5.000 mA/cm2
density at r/a=0.5000: 5.774 mA/cm2
density at r/a=0.8660: 10.000 mA/cm2
density at r/a=0.9900: 35.444 mA/cm2
density at r/a=0.9990: 111.831 mA/cm2
edge law at 0.50 mm from rim: 35.355 mA/cm2
NEGLECTED EFFECTS
Tafel parameter b: 51.39 mV
Wagner ratio Wa: 0.0514 (dimensionless)
centre density with Tafel kinetics: 5.773 mA/cm2
edge density with Tafel kinetics: 48.46 mA/cm2
centre/average at Wa=0.01 (third decimal uncertain): 0.5163 (dimensionless)
diffusion-limited density, migration neglected: 115.78 mA/cm2
primary law above diffusion-only limit within: 0.0466 mm of rim
kinetic edge density / diffusion-only limit: 41.9 %
counterelectrode centre shift without side walls, solved: 0.287 %
counterelectrode centre shift without side walls, estimate: 0.299 %
steady disk warming, stagnant unbounded solution: 2.57 K
voltage through metal thickness: 50.0 nV
no test failed
```
